# Dirac Hyperfine Splitting and the 1s Factor for a Point Nucleus: test program

```python
"""Magnetic hyperfine splitting of a Dirac electron, point nuclear dipole.

Result under test, first order in the nuclear moment:
  A = (mu0/4 pi) e c g_I mu_N * 2 kappa/(j(j+1)) * integral of P Q / r^2 dr
and for 1s in the field of a point charge Z e
  integral = -Z alpha (Z/a0)^2 * F,   F = 1/(gamma (2 gamma - 1)),
  gamma = sqrt(1 - (Z alpha)^2), valid only for gamma > 1/2.
The spinor is (P Omega_kappa, i Q Omega_-kappa)/r with unit norm.
za means Z alpha.  Numerical work uses hbar = m = c = 1 (length hbar/(m c));
the hydrogen example uses SI units.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import lpmv

alpha = const.value("fine-structure constant")


def gamma_of(za):
    return math.sqrt(1 - za**2)


def closed_factor(za):
    g = gamma_of(za)
    return 1 / (g * (2 * g - 1))


# ---------- angular part: explicit integration over the sphere ----------
nodes, gl_weights = np.polynomial.legendre.leggauss(14)
n_phi = 20
phis = 2 * np.pi * np.arange(n_phi) / n_phi
cos_t = np.repeat(nodes, n_phi)
phi = np.tile(phis, len(nodes))
weight = np.repeat(gl_weights, n_phi) * 2 * np.pi / n_phi
sin_t = np.sqrt(1 - cos_t**2)
normal = np.array([sin_t * np.cos(phi), sin_t * np.sin(phi), cos_t])
sigma = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
levi = np.zeros((3, 3, 3))
for a, b, c in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    levi[a, b, c] = 1
    levi[a, c, b] = -1


def sph_harmonic(l, m):
    if abs(m) > l:
        return np.zeros_like(phi, dtype=complex)
    k = abs(m)
    norm = math.sqrt((2 * l + 1) / (4 * math.pi)
                     * math.factorial(l - k) / math.factorial(l + k))
    y = norm * lpmv(k, l, cos_t) * np.exp(1j * k * phi)
    return y if m >= 0 else (-1)**k * y.conj()


def spinor_harmonics(kappa):
    """All Omega_{kappa m}, m from j down to -j; shape (m, spin, point)."""
    j = abs(kappa) - 0.5
    l = kappa if kappa > 0 else -kappa - 1
    out = []
    for i in range(int(2 * j + 1)):
        m = j - i
        plus = math.sqrt((l + m + 0.5) / (2 * l + 1))
        minus = math.sqrt((l - m + 0.5) / (2 * l + 1))
        up, down = (plus, minus) if kappa < 0 else (-minus, plus)
        out.append([up * sph_harmonic(l, round(m - 0.5)),
                    down * sph_harmonic(l, round(m + 0.5))])
    return np.array(out)


def spin_matrices(j):
    m = j - np.arange(int(round(2 * j + 1)))
    raising = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return np.array([(raising + raising.T) / 2,
                     (raising - raising.T) / 2j, np.diag(m)])


cross = np.einsum("ijk,jp,kab->ipab", levi, normal, sigma)
sigma_r = np.einsum("jp,jab->pab", normal, sigma)
angular_error = 0.0
for kappa in (-1, 1, -2, 2, -3, 3):
    upper, lower = spinor_harmonics(kappa), spinor_harmonics(-kappa)
    flipped = np.einsum("pab,mbp->map", sigma_r, upper)
    assert np.allclose(flipped, -lower, atol=1e-12)
    one = np.einsum("map,ipab,nbp,p->imn", upper.conj(), cross,
                    1j * lower, weight)
    two = np.einsum("map,ipab,nbp,p->imn", (1j * lower).conj(), cross,
                    upper, weight)
    j = abs(kappa) - 0.5
    expected = 2 * kappa / (j * (j + 1)) * spin_matrices(j)
    angular_error = max(angular_error, np.abs(one + two - expected).max())
assert angular_error < 1e-11

# ---------- splitting of A I.J for j = 1/2 ----------
for nuclear_spin in (0.5, 1.5, 4.5):
    dot = sum(np.kron(x, y) for x, y in
              zip(spin_matrices(nuclear_spin), spin_matrices(0.5)))
    levels = np.linalg.eigvalsh(dot)
    assert abs(levels[-1] - nuclear_spin / 2) < 1e-12
    assert abs(levels[0] + (nuclear_spin + 1) / 2) < 1e-12

# ---------- 1s amplitudes satisfy the radial Dirac equations ----------
za = 0.6
g = gamma_of(za)


def p_1s(r):
    return math.sqrt(1 + g) * r**g * math.exp(-za * r)


def q_1s(r):
    return -math.sqrt(1 - g) * r**g * math.exp(-za * r)


for r in (0.3, 1.0, 4.0):
    h = 1e-5 * r
    dp = (p_1s(r + h) - p_1s(r - h)) / (2 * h)
    dq = (q_1s(r + h) - q_1s(r - h)) / (2 * h)
    assert abs(dp - p_1s(r) / r - (g + za / r + 1) * q_1s(r)) < 1e-8
    assert abs(-dq - q_1s(r) / r - (g + za / r - 1) * p_1s(r)) < 1e-8


# ---------- radial integral by quadrature, x = (Z/a0) r ----------
def norm_1s(za):
    """Integral of (P^2 + Q^2) dx before normalization."""
    g = gamma_of(za)
    return quad(lambda x: ((1 + g) + (1 - g)) * x**(2 * g)
                * math.exp(-2 * x), 0, 40, epsabs=1e-13, epsrel=1e-12,
                limit=200)[0]


def factor_by_quadrature(za, x_max=None):
    """-(integral of P Q/r^2)/(za (Z/a0)^2), optionally only up to x_max."""
    g = gamma_of(za)
    pq = -math.sqrt(1 + g) * math.sqrt(1 - g)
    end = 1.0 if x_max is None else x_max
    total = quad(lambda x: pq * math.exp(-2 * x), 0, end, weight="alg",
                 wvar=(2 * g - 2, 0), epsabs=1e-13, epsrel=1e-12)[0]
    if x_max is None:
        total += quad(lambda x: pq * x**(2 * g - 2) * math.exp(-2 * x),
                      1, 40, epsabs=1e-13, epsrel=1e-12)[0]
    return -total / (norm_1s(za) * za)


table = {}
for Z in (1, 20, 40, 60, 80, 100, 110, 118):
    table[Z] = factor_by_quadrature(Z * alpha)
    assert abs(table[Z] / closed_factor(Z * alpha) - 1) < 1e-8

x2 = 0.05**2
fourth_order = (factor_by_quadrature(0.05) - 1 - 1.5 * x2) / x2**2
assert abs(fourth_order - 17 / 8) < 0.02   # remainder is of order x2

# logarithmic divergence at gamma = 1/2: gain in F per decade of cutoff
za_half = math.sqrt(3) / 2
decade_gains = []
for top in (1e-4, 1e-6):
    piece = quad(lambda x: math.sqrt(1.5 * 0.5) / x * math.exp(-2 * x),
                 top / 10, top, epsrel=1e-11)[0]
    decade_gains.append(piece / (norm_1s(za_half) * za_half))
    assert abs(decade_gains[-1] - 2 * math.log(10)) < 1e-3


# ---------- numerical Dirac solution, charge on a shell of radius R ----------
def shell_nucleus(za, R):
    """Return energy/(m c^2) and F for 1s; the dipole stays a point."""
    def outside(E):
        def rhs(x, y):
            r = math.exp(x)
            w = E + za / r
            P, Q = y[0], y[1]
            return [P + r * (w + 1) * Q, -Q - r * (w - 1) * P,
                    -r * (P * P + Q * Q), -P * Q / r]
        start = math.log(30 / math.sqrt(1 - E * E))
        y0 = [1.0, -math.sqrt((1 - E) / (1 + E)), 0.0, 0.0]
        sol = solve_ivp(rhs, (start, math.log(R)), y0, method="DOP853",
                        rtol=1e-10, atol=1e-12)
        assert sol.success
        return sol.y[:, -1]

    def inside(E, r):
        w = E + za / R
        k = math.sqrt(w * w - 1)
        s = math.sin(k * r)
        return s / k, (math.cos(k * r) - s / (k * r)) / (w + 1)

    def mismatch(E):
        out = outside(E)
        P, Q = inside(E, R)
        return (out[0] * Q - out[1] * P) / R

    g = gamma_of(za)
    E_2s = math.sqrt((1 + g) / 2)
    E = brentq(mismatch, g - 0.01, (g + E_2s) / 2, xtol=1e-15, rtol=1e-15)
    out = outside(E)
    scale = out[0] / inside(E, R)[0]

    def density(u):
        P, Q = inside(E, R * u)
        return (P * P + Q * Q) * R

    def hyperfine(u):
        P, Q = inside(E, R * u)
        return P * Q / (R * u * u)

    norm = out[2] + scale**2 * quad(density, 0, 1)[0]
    integral = out[3] + scale**2 * quad(hyperfine, 0, 1)[0]
    return E, -integral / norm / za**3


# gamma > 1/2: the limit R -> 0 must reach the point formula;
# the leading size effect R^(2 gamma - 1) is removed by extrapolation
g = gamma_of(0.5)
_, f_a = shell_nucleus(0.5, 1e-4)
_, f_b = shell_nucleus(0.5, 1e-5)
f_limit = f_b + (f_b - f_a) / (10**(2 * g - 1) - 1)
assert abs(f_limit / closed_factor(0.5) - 1) < 1e-4

# gamma < 1/2: F grows without bound as R^(2 gamma - 1)
za_130 = 130 * alpha
g_130 = gamma_of(za_130)
growth = [shell_nucleus(za_130, R)[1] for R in (1e-5, 1e-6, 1e-7)]
exponent = -math.log10((growth[2] - growth[1]) / (growth[1] - growth[0]))
assert growth[0] < growth[1] < growth[2]
assert abs(exponent - (2 * g_130 - 1)) < 0.01

# ---------- hydrogen in SI units ----------
a0 = const.value("Bohr radius")
mu_N = const.value("nuclear magneton")
mu_B = const.value("Bohr magneton")
g_p = const.value("proton g factor")
integral_H = -table[1] * alpha / a0**2
A_H = (const.mu_0 / (4 * math.pi) * const.e * const.c * g_p * mu_N
       * 2 * (-1) / (0.5 * 1.5) * integral_H)
contact_H = (2 / 3) * const.mu_0 * 2 * mu_B * g_p * mu_N / (math.pi * a0**3)
assert abs(A_H / contact_H / closed_factor(alpha) - 1) < 1e-7
mass_factor = (1 + const.m_e / const.m_p)**-3
anomaly_factor = abs(const.value("electron g factor")) / 2

compton = const.hbar / (const.m_e * const.c)
R_fm = 6.0
R_shell = R_fm * 1e-15 / compton

print(f"largest error of angular matrices: {angular_error:.1e}")
print(f"fine-structure constant: {alpha:.9f}")
print(f"Bohr radius: {a0:.6e} m")
print(f"proton g factor: {g_p:.6f}")
print(f"nuclear magneton: {mu_N:.6e} J/T")
print(f"H 1s gamma: {gamma_of(alpha):.9f}")
print(f"H 1s integral of PQ/r^2: {integral_H:.6e} m^-2")
print(f"H 1s constant A: {A_H:.6e} J")
print(f"H 1s contact splitting, g=2: {contact_H/const.h/1e6:.3f} MHz")
print(f"H 1s Dirac splitting: {A_H/const.h/1e6:.3f} MHz")
print(f"reduced-mass factor: {mass_factor:.6f}")
print(f"electron anomaly factor: {anomaly_factor:.6f}")
corrected = A_H / const.h / 1e6 * mass_factor * anomaly_factor
print(f"H 1s splitting with both factors: {corrected:.3f} MHz")
for Z, value in table.items():
    print(f"point nucleus Z={Z}: gamma={gamma_of(Z*alpha):.6f}, "
          f"F={value:.6f}")
print(f"fourth-order coefficient from quadrature: {fourth_order:.4f}")
print(f"limiting Z for gamma=1/2: {za_half/alpha:.3f}")
print(f"gain in F per cutoff decade at gamma=1/2: {decade_gains[1]:.5f}")
for Z in (1, 80, 118):
    part = factor_by_quadrature(Z * alpha, Z * R_fm * 1e-15 / a0) / table[Z]
    print(f"share of point integral from r<{R_fm:.0f} fm, Z={Z}: {part:.3e}")
print(f"Z alpha=0.5, shell F at R=1e-4 hbar/mc: {f_a:.6f}")
print(f"Z alpha=0.5, shell F at R=1e-5 hbar/mc: {f_b:.6f}")
print(f"Z alpha=0.5, shell F extrapolated to R=0: {f_limit:.6f}")
print(f"Z alpha=0.5, point formula F: {closed_factor(0.5):.6f}")
for Z in (80, 110, 118, 125):
    E, value = shell_nucleus(Z * alpha, R_shell)
    assert math.isfinite(value) and value > 0
    print(f"shell R={R_fm:.0f} fm, Z={Z}: E/mc^2={E:.6f}, F={value:.4f}")
print(f"Z=130 gamma: {g_130:.6f}")
for R, value in zip((1e-5, 1e-6, 1e-7), growth):
    print(f"Z=130, shell F at R={R:.0e} hbar/mc: {value:.3f}")
print(f"Z=130 growth exponent, numerical: {exponent:.5f}")
print(f"Z=130 growth exponent, 2 gamma - 1: {2*g_130-1:.5f}")
print("tests ok")
```

Running it gives:

```
largest error of angular matrices: 8.9e-15
fine-structure constant: 0.007297353
Bohr radius: 5.291772e-11 m
proton g factor: 5.585695
nuclear magneton: 5.050784e-27 J/T
H 1s gamma: 0.999973374
H 1s integral of PQ/r^2: -2.606140e+18 m^-2
H 1s constant A: 9.417455e-25 J
H 1s contact splitting, g=2: 1421.160 MHz
H 1s Dirac splitting: 1421.273 MHz
reduced-mass factor: 0.998368
electron anomaly factor: 1.001160
H 1s splitting with both factors: 1420.599 MHz
point nucleus Z=1: gamma=0.999973, F=1.000080
point nucleus Z=20: gamma=0.989292, F=1.032944
point nucleus Z=40: gamma=0.956451, F=1.145285
point nucleus Z=60: gamma=0.899052, F=1.393655
point nucleus Z=80: gamma=0.811906, F=1.974425
point nucleus Z=100: gamma=0.683730, F=3.980209
point nucleus Z=110: gamma=0.596371, F=8.699736
point nucleus Z=118: gamma=0.508457, F=116.283732
fourth-order coefficient from quadrature: 2.1324
limiting Z for gamma=1/2: 118.677
gain in F per cutoff decade at gamma=1/2: 4.60517
share of point integral from r<6 fm, Z=1: 2.268e-04
share of point integral from r<6 fm, Z=80: 9.083e-02
share of point integral from r<6 fm, Z=118: 9.492e-01
Z alpha=0.5, shell F at R=1e-4 hbar/mc: 1.575168
Z alpha=0.5, shell F at R=1e-5 hbar/mc: 1.576946
Z alpha=0.5, shell F extrapolated to R=0: 1.577350
Z alpha=0.5, point formula F: 1.577350
shell R=6 fm, Z=80: E/mc^2=0.812031, F=1.7738
shell R=6 fm, Z=110: E/mc^2=0.599035, F=3.6884
shell R=6 fm, Z=118: E/mc^2=0.515214, F=4.9124
shell R=6 fm, Z=125: E/mc^2=0.426535, F=6.5629
Z=130 gamma: 0.316310
Z=130, shell F at R=1e-05 hbar/mc: 223.241
Z=130, shell F at R=1e-06 hbar/mc: 531.848
Z=130, shell F at R=1e-07 hbar/mc: 1250.882
Z=130 growth exponent, numerical: -0.36734
Z=130 growth exponent, 2 gamma - 1: -0.36738
tests ok
```
